# Why closed-shell BH and CH+ can be paramagnetic: a program that tests the result

```python
"""
Result under test: the closed-shell molecules BH and CH+ are paramagnetic on
orientational average.  For clamped nuclei the magnetizability is
    xi_kk = -d2E/dB_k2
          = -<sum r_perp^2>/4 + (1/2) sum_n |<n|L_k|0>|^2 / omega_n,
the Langevin (negative) plus the Van Vleck (non-negative) term.
L: electronic angular momentum about the gauge origin; omega_n: excitation
energy; r_perp: distance from the line through the origin along the field.
The bond lies along z.  Hartree atomic units are used throughout.
Coupled Hartree-Fock response is compared with energies in a finite field;
full CI with a frozen core checks that correlation keeps the sign.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo, mcscf, fci
from pyscf.fci import cistring


def decontracted(symbol, name, lmax):
    """Every primitive of a published basis, up to angular momentum lmax."""
    pairs = {(shell[0], row[0]) for shell in gto.basis.load(name, symbol)
             for row in shell[1:]}
    return [[l, [e, 1.0]] for l, e in sorted(pairs) if l <= lmax]


def hydride(heavy, charge, bond, basis):
    return gto.M(atom=[[heavy, (0, 0, 0)], ['H', (0, 0, bond)]], unit='Bohr',
                 basis=basis, charge=charge, spin=0, verbose=0)


def run_rhf(mol):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mf


def field_integrals(mol, z_origin):
    """r x nabla (L = -i times this) and r_perp^2 for the three field axes."""
    n = mol.nao
    with mol.with_common_orig((0.0, 0.0, z_origin)):
        curl = mol.intor('int1e_cg_irxp', comp=3)
        rr = mol.intor('int1e_rr').reshape(3, 3, n, n)
    trace = rr[0, 0] + rr[1, 1] + rr[2, 2]
    return curl, np.array([trace - rr[k, k] for k in range(3)])


def langevin(density, perp2):
    return -np.einsum('kij,ji->k', perp2, density) / 4


def rpa_modes(mf):
    """Singlet random-phase energies and vectors X-Y, (X+Y).(X-Y) = 1."""
    occ = mf.mo_occ > 0
    co, cv = mf.mo_coeff[:, occ], mf.mo_coeff[:, ~occ]
    no, nv = co.shape[1], cv.shape[1]
    eri = mf._eri if mf._eri is not None else mf.mol.intor('int2e', aosym='s8')
    vovo = ao2mo.general(eri, (cv, co, cv, co), compact=False)
    vovo = vovo.reshape(nv, no, nv, no)
    vvoo = ao2mo.general(eri, (cv, cv, co, co), compact=False)
    direct = vvoo.reshape(nv, nv, no, no).transpose(0, 2, 1, 3)
    swapped = vovo.transpose(0, 3, 2, 1)
    size = nv * no
    gaps = np.diag((mf.mo_energy[~occ][:, None] - mf.mo_energy[occ]).ravel())
    minus = gaps + (swapped - direct).reshape(size, size)
    plus = gaps + (4 * vovo - direct - swapped).reshape(size, size)
    val, vec = np.linalg.eigh(minus)
    assert val[0] > 0
    root = (vec * np.sqrt(val)) @ vec.T
    inv_root = (vec / np.sqrt(val)) @ vec.T
    w2, t = np.linalg.eigh(root @ plus @ root)
    assert w2[0] > 0
    omega = np.sqrt(w2)
    return omega, (inv_root @ t) * np.sqrt(omega)


def van_vleck_parts(mf, rpa, curl_k):
    """Contribution of each excitation to the Van Vleck term."""
    omega, modes = rpa
    occ = mf.mo_occ > 0
    m = (mf.mo_coeff[:, ~occ].T @ curl_k @ mf.mo_coeff[:, occ]).ravel()
    return (modes.T @ m)**2 / omega


def rhf_magnetizability(mf, rpa, z_origin):
    curl, perp2 = field_integrals(mf.mol, z_origin)
    dia = langevin(mf.make_rdm1(), perp2)
    parts = [van_vleck_parts(mf, rpa, curl[k]) for k in range(3)]
    return dia, np.array([p.sum() for p in parts]), parts[0]


def average(dia, para):
    return float(np.mean(dia + para))


def centroid(mf):
    with mf.mol.with_common_orig((0.0, 0.0, 0.0)):
        z = mf.mol.intor('int1e_r', comp=3)[2]
    return np.einsum('ij,ji->', z, mf.make_rdm1()) / mf.mol.nelectron


class FiniteFieldSCF:
    """Complex closed-shell SCF with the full field-dependent Hamiltonian."""

    def __init__(self, mf, z_origin):
        mol = mf.mol
        self.n, self.nocc = mol.nao, mol.nelectron // 2
        self.h0, self.s = mf.get_hcore(), mf.get_ovlp()
        self.curl, self.perp2 = field_integrals(mol, z_origin)
        self.d0, self.enuc = mf.make_rdm1(), mol.energy_nuc()
        val, vec = np.linalg.eigh(self.s)
        self.x = (vec / np.sqrt(val)) @ vec.T
        eri = mol.intor('int2e').reshape((self.n,) * 4)
        n2 = self.n**2
        self.jmat = eri.reshape(n2, n2)
        self.kmat = eri.transpose(0, 3, 1, 2).reshape(n2, n2)

    def energy(self, field, axis):
        n, x, s = self.n, self.x, self.s
        h = (self.h0 - 0.5j * field * self.curl[axis]
             + field**2 / 8 * self.perp2[axis])
        d = self.d0.astype(complex)
        focks, errors = [], []
        for _ in range(80):
            coul = (self.jmat @ d.real.ravel()).reshape(n, n)
            pair = self.kmat @ np.column_stack([d.real.ravel(), d.imag.ravel()])
            exch = (pair[:, 0] + 1j * pair[:, 1]).reshape(n, n)
            f = h + coul - exch / 2
            e = 0.5 * np.einsum('ij,ji->', h + f, d).real + self.enuc
            err = x @ (f @ d @ s - s @ d @ f) @ x
            if np.abs(err).max() < 1e-7:
                return e
            focks, errors = (focks + [f])[-8:], (errors + [err])[-8:]
            k = len(focks)
            b = np.zeros((k + 1, k + 1))
            b[:k, :k] = [[np.vdot(p, q).real for q in errors] for p in errors]
            b[:k, :k] /= b[:k, :k].max()
            b[k, :k] = b[:k, k] = 1
            rhs = np.zeros(k + 1)
            rhs[k] = 1
            weights = np.linalg.lstsq(b, rhs, rcond=1e-14)[0][:k]
            mixed = sum(w * g for w, g in zip(weights, focks))
            c = x @ np.linalg.eigh(x @ mixed @ x)[1][:, :self.nocc]
            d = 2 * c @ c.conj().T
        raise RuntimeError('finite-field SCF did not converge')


def full_ci_response(mf, steps=55):
    """Frozen-core full CI; Lanczos recursion started from L_x|0>."""
    norb, nelec = mf.mo_coeff.shape[1] - 1, (2, 2)
    cas = mcscf.CASCI(mf, norb, 4)
    h1, _ = cas.get_h1eff()
    h2 = cas.get_h2eff()
    solver = fci.direct_spin1.FCI()
    solver.verbose, solver.conv_tol, solver.max_cycle = 0, 1e-11, 100
    e0, ground = solver.kernel(h1, h2, norb, nelec)
    ground = np.asarray(ground)
    assert np.linalg.norm(ground - ground.T) < 1e-3    # even total spin
    ground = (ground + ground.T) / 2
    ground /= np.linalg.norm(ground)
    core, active = mf.mo_coeff[:, :1], mf.mo_coeff[:, 1:]
    rdm = solver.make_rdm1(ground, norb, nelec)
    density = 2 * core @ core.T + active @ rdm @ active.T
    curl, perp2 = field_integrals(mf.mol, 0.0)
    dia = langevin(density, perp2)
    m = active.T @ curl[0] @ active
    links = cistring.gen_linkstr_index(range(norb), 2)
    one_spin = np.zeros((len(links), len(links)))
    for source, table in enumerate(links):
        for a, i, target, sign in table:
            one_spin[target, source] += sign * m[a, i]
    start = one_spin @ ground + ground @ one_spin.T
    norm2 = np.sum(start**2)
    ham = fci.direct_spin1.absorb_h1e(h1, h2, norb, nelec, 0.5)
    basis = [start.ravel() / np.sqrt(norm2)]
    alpha, beta = [], []
    for _ in range(steps):
        v = basis[-1].reshape(ground.shape)
        w = fci.direct_spin1.contract_2e(ham, v, norb, nelec).ravel()
        alpha.append(basis[-1] @ w)
        q = np.array(basis)
        for _ in range(2):
            w = w - q.T @ (q @ w)
            w = w - ground.ravel() * (ground.ravel() @ w)
        beta.append(np.linalg.norm(w))
        basis.append(w / beta[-1])

    def spectrum(k):
        t = (np.diag(alpha[:k]) + np.diag(beta[:k - 1], 1)
             + np.diag(beta[:k - 1], -1))
        val, vec = np.linalg.eigh(t)
        return val - e0, norm2 * vec[0]**2

    omega, strength = spectrum(steps)
    para = 0.5 * np.sum(strength / omega)
    shorter = spectrum(steps - 10)
    assert abs(para - 0.5 * np.sum(shorter[1] / shorter[0])) < 1e-3
    first = np.flatnonzero(strength > 1e-3 * norm2)[0]
    return dia, np.array([para, para, 0.0]), omega[first], strength[first]


unit_si = physical_constants['atomic unit of magnetizability'][0]
unit_tesla = physical_constants['atomic unit of mag. flux density'][0]
print(f'1 au of magnetizability = {unit_si:.5e} J/T^2')

systems = {'BH': ('B', 0, 2.3), 'CH+': ('C', 1, 2.1),
           'LiH': ('Li', 0, 3.0), 'HF': ('F', 0, 1.7)}
results = {}
for name, (heavy, charge, bond) in systems.items():
    # The round bond length must lie near the Hartree-Fock energy minimum.
    step = 0.1
    e_lo, e_mid, e_hi = [
        run_rhf(hydride(heavy, charge, bond + s, 'cc-pvdz')).e_tot
        for s in (-step, 0.0, step)]
    minimum = bond - step * (e_hi - e_lo) / (2 * (e_hi - 2 * e_mid + e_lo))
    assert abs(minimum - bond) < 0.15

    heavy_set = 'cc-pvtz' if heavy == 'Li' else 'aug-cc-pvtz'
    basis = {heavy: decontracted(heavy, heavy_set, 2),
             'H': decontracted('H', 'aug-cc-pvtz', 1)}
    mf = run_rhf(hydride(heavy, charge, bond, basis))
    rpa = rpa_modes(mf)
    zc = centroid(mf)
    dia, para, parts = rhf_magnetizability(mf, rpa, zc)
    assert para[2] < 1e-8                      # L_z annihilates a Sigma state
    assert abs(para[0] - para[1]) < 1e-5       # axial symmetry
    w1 = rpa[0][np.flatnonzero(parts > 1e-4)[0]]
    first = parts[np.abs(rpa[0] - w1) < 1e-5].sum()
    strength = 2 * w1 * first
    av = average(dia, para)
    results[name] = dict(av=av, strength=strength, w1=w1)
    print(f'{name}: bond {bond:.1f}, RHF minimum {minimum:.2f}, '
          f'centroid z {zc:.3f} bohr')
    print(f'  lowest Pi energy {w1:.4f} hartree; |L_x|^2 {strength:.3f} au')
    print(f'  Langevin perp {dia[0]:.3f}, parallel {dia[2]:.3f} au')
    print(f'  Van Vleck perp {para[0]:.3f}, from lowest Pi {first:.3f} au')
    print(f'  total perp {dia[0] + para[0]:.3f}, average {av:.3f} au')

    if name in ('BH', 'CH+'):
        assert av > 0 and dia[0] + para[0] > 0 and dia[2] < 0
        without = av - 2 * first / 3
        assert without < 0                     # the lowest Pi state is decisive
        critical = w1 * (2 * first / 3) / (-without)
        assert critical > w1
        print(f'  average without lowest Pi {without:.3f} au')
        print(f'  sign-change gap at fixed strength {critical:.4f} hartree')
        print(f'  average = {av * unit_si / 1e-29:.2f} x 1e-29 J/T^2')
        at_heavy = rhf_magnetizability(mf, rpa, 0.0)
        at_h = rhf_magnetizability(mf, rpa, bond)
        for label, res in (('heavy nucleus', at_heavy), ('H nucleus', at_h)):
            print(f'  origin {label}: perp Langevin {res[0][0]:.3f}, '
                  f'Van Vleck {res[1][0]:.3f}, sum {res[0][0] + res[1][0]:.3f} au')
            assert res[1][0] > -res[0][0]
        drift = (at_h[0] + at_h[1] - at_heavy[0] - at_heavy[1])[0]
        # Exact cancellation needs a complete basis; ten per cent is allowed.
        assert abs(drift) < 0.1 * abs(at_h[0][0] - at_heavy[0][0])
    else:
        assert av < 0

assert results['LiH']['strength'] < results['BH']['strength']
assert results['HF']['w1'] > results['BH']['w1']

# Atomic control: a closed-shell ion with its nucleus at the gauge origin.
atom = gto.M(atom='B 0 0 0', charge=1, spin=0, verbose=0,
             basis={'B': decontracted('B', 'aug-cc-pvtz', 2)})
mf_atom = run_rhf(atom)
rpa_atom = rpa_modes(mf_atom)
dia, para, _ = rhf_magnetizability(mf_atom, rpa_atom, 0.0)
assert para.max() < 1e-8 and average(dia, para) < 0
print(f'B+: lowest singlet excitation {rpa_atom[0][0]:.4f} hartree')
print(f'  Van Vleck {para.max():.1e}, average {average(dia, para):.3f} au')

# Independent road: zero-field curvature of finite-field energies.  A low,
# strong excitation makes the higher powers of the field large, so three
# fields are used to remove the B^4 and B^6 terms of the energy.
fields = (0.005, 0.01, 0.02)
print(f'finite field {fields[1]} au = {fields[1] * unit_tesla:.1f} T')
for name, axes in (('BH', (0, 2)), ('CH+', (0,))):
    heavy, charge, bond = systems[name]
    basis = {s: decontracted(s, 'aug-cc-pvdz', 2) for s in (heavy, 'H')}
    mf = run_rhf(hydride(heavy, charge, bond, basis))
    dia, para, _ = rhf_magnetizability(mf, rpa_modes(mf), 0.0)
    finite = FiniteFieldSCF(mf, 0.0)
    for axis in axes:
        shifts = [finite.energy(b, axis) - mf.e_tot for b in fields]
        xi_of_field = [-2 * s / b**2 for s, b in zip(shifts, fields)]
        fine_pair = (4 * xi_of_field[0] - xi_of_field[1]) / 3
        coarse_pair = (4 * xi_of_field[1] - xi_of_field[2]) / 3
        numeric = (16 * fine_pair - coarse_pair) / 15
        response = dia[axis] + para[axis]
        print(f'{name} field along {"xyz"[axis]}: shift at {fields[1]} au '
              f'{shifts[1] * 1e6:.2f} microhartree')
        print(f'  xi from the two larger fields only {coarse_pair:.5f} au')
        print(f'  xi from three fields {numeric:.5f}, response {response:.5f} au')
        # Remaining field powers and SCF noise are below this tolerance.
        assert abs(numeric - response) < 1e-3

# Electron correlation: frozen-core full CI, origin at the heavy nucleus.
for name in ('BH', 'CH+'):
    heavy, charge, bond = systems[name]
    mf = run_rhf(hydride(heavy, charge, bond, '6-31+g'))
    dia_hf, para_hf, _ = rhf_magnetizability(mf, rpa_modes(mf), 0.0)
    dia, para, w1, strength = full_ci_response(mf)
    assert average(dia, para) > 0
    print(f'{name} 6-31+G average: RHF {average(dia_hf, para_hf):.3f}, '
          f'full CI {average(dia, para):.3f} au')
    print(f'  full CI perp: Langevin {dia[0]:.3f}, Van Vleck {para[0]:.3f} au')
    print(f'  full CI lowest Pi {w1:.4f} hartree; |L_x|^2 {strength:.3f} au')

print('all tests passed')
```

Printed output:

```
1 au of magnetizability = 7.89104e-29 J/T^2
BH: bond 2.3, RHF minimum 2.34, centroid z 0.266 bohr
  lowest Pi energy 0.0972 hartree; |L_x|^2 2.093 au
  Langevin perp -4.321, parallel -2.508 au
  Van Vleck perp 11.470, from lowest Pi 10.760 au
  total perp 7.149, average 3.930 au
  average without lowest Pi -3.243 au
  sign-change gap at fixed strength 0.2151 hartree
  average = 31.01 x 1e-29 J/T^2
  origin heavy nucleus: perp Langevin -4.427, Van Vleck 11.570, sum 7.143 au
  origin H nucleus: perp Langevin -10.527, Van Vleck 17.633, sum 7.106 au
CH+: bond 2.1, RHF minimum 2.13, centroid z 0.198 bohr
  lowest Pi energy 0.0984 hartree; |L_x|^2 2.472 au
  Langevin perp -2.493, parallel -1.439 au
  Van Vleck perp 12.879, from lowest Pi 12.563 au
  total perp 10.386, average 6.444 au
  average without lowest Pi -1.931 au
  sign-change gap at fixed strength 0.4268 hartree
  average = 50.85 x 1e-29 J/T^2
  origin heavy nucleus: perp Langevin -2.551, Van Vleck 12.932, sum 10.381 au
  origin H nucleus: perp Langevin -7.922, Van Vleck 18.279, sum 10.357 au
LiH: bond 3.0, RHF minimum 3.06, centroid z 1.338 bohr
  lowest Pi energy 0.1868 hartree; |L_x|^2 0.227 au
  Langevin perp -3.684, parallel -1.951 au
  Van Vleck perp 2.253, from lowest Pi 0.607 au
  total perp -1.431, average -1.605 au
HF: bond 1.7, RHF minimum 1.71, centroid z 0.095 bohr
  lowest Pi energy 0.4358 hartree; |L_x|^2 0.017 au
  Langevin perp -2.358, parallel -2.115 au
  Van Vleck perp 0.136, from lowest Pi 0.020 au
  total perp -2.222, average -2.186 au
B+: lowest singlet excitation 0.3068 hartree
  Van Vleck 3.0e-26, average -1.324 au
finite field 0.01 au = 2350.5 T
BH field along x: shift at 0.01 au -354.19 microhartree
  xi from the two larger fields only 7.14582 au
  xi from three fields 7.14982, response 7.14984 au
BH field along z: shift at 0.01 au 125.70 microhartree
  xi from the two larger fields only -2.51431 au
  xi from three fields -2.51431, response -2.51431 au
CH+ field along x: shift at 0.01 au -510.30 microhartree
  xi from the two larger fields only 10.30660 au
  xi from three fields 10.31687, response 10.31697 au
BH 6-31+G average: RHF 3.265, full CI 1.191 au
  full CI perp: Langevin -4.515, Van Vleck 7.563 au
  full CI lowest Pi 0.1109 hartree; |L_x|^2 1.616 au
CH+ 6-31+G average: RHF 6.976, full CI 3.035 au
  full CI perp: Langevin -2.622, Van Vleck 7.899 au
  full CI lowest Pi 0.1180 hartree; |L_x|^2 1.838 au
all tests passed
```
